# Interstitial hydrogen: the plus/minus level and negative correlation energy: a program that tests the result

```python
"""
Result under test: for interstitial hydrogen with charge q = +1, 0, -1 and
formation energies E_q = A_q + q*E_F,
    eps(+/-) = [eps(+/0) + eps(0/-)] / 2,
and if U = eps(0/-) - eps(+/0) < 0 the neutral state is never lowest:
it lies at least |U|/2 above the lowest charge state.
Symbols: E_F Fermi level above the valence-band edge (eV); A_q relaxed energy;
n = 1 - q electrons on hydrogen; U_el repulsion of two electrons at fixed
nuclei; g coupling of the electron number to an oscillator of quantum omega;
kT thermal energy; densities in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc
from scipy.stats import norm
from pyscf import gto, scf, fci

HARTREE = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
CHARGES = np.array([1, 0, -1])

# ---------- electron level coupled to an oscillator, full Fock space ----------
level, U_el, omega = 1.45, 0.60, 0.20
g = np.sqrt(0.50 * omega)
NB = 60
ELECTRONS = np.diag([0.0, 1.0, 1.0, 2.0])
DOUBLE = np.diag([0.0, 0.0, 0.0, 1.0])
NUMBER = np.kron(ELECTRONS, np.eye(NB))


def hamiltonian(coupling):
    b = np.diag(np.sqrt(np.arange(1, NB)), 1)
    return (np.kron(level * ELECTRONS + U_el * DOUBLE, np.eye(NB))
            + omega * np.kron(np.eye(4), b.T @ b)
            + coupling * np.kron(ELECTRONS, b + b.T))


def ground_charge(H, fermi):
    _, v = eigh(H - fermi * NUMBER, subset_by_index=[0, 0])
    return int(round(1 - float(v[:, 0] @ NUMBER @ v[:, 0])))


def charge_jumps(H):
    grid = np.linspace(0.013, 2.413, 61)
    found = [ground_charge(H, x) for x in grid]
    jumps = []
    for i in range(len(grid) - 1):
        if found[i] != found[i + 1]:
            lo, hi = grid[i], grid[i + 1]
            for _ in range(24):
                mid = 0.5 * (lo + hi)
                if ground_charge(H, mid) == found[i]:
                    lo = mid
                else:
                    hi = mid
            jumps.append(0.5 * (lo + hi))
    return jumps, set(found)


H_soft, H_rigid = hamiltonian(g), hamiltonian(0.0)
spectra = [np.linalg.eigvalsh(H_soft[s * NB:(s + 1) * NB, s * NB:(s + 1) * NB])
           for s in (0, 1, 3)]
A = np.array([s[0] for s in spectra])            # order: +, 0, -
eps_p0, eps_0m = A[1] - A[0], A[2] - A[1]
eps_pm = 0.5 * (eps_p0 + eps_0m)
U = eps_0m - eps_p0
jumps_soft, seen_soft = charge_jumps(H_soft)
jumps_rigid, seen_rigid = charge_jumps(H_rigid)
assert seen_soft == {1, -1} and len(jumps_soft) == 1
assert abs(jumps_soft[0] - eps_pm) < 1e-6
assert abs(U - (U_el - 2 * g**2 / omega)) < 1e-8
assert seen_rigid == {1, 0, -1} and len(jumps_rigid) == 2
assert abs(jumps_rigid[1] - jumps_rigid[0] - U_el) < 1e-6

fermi_grid = np.linspace(0, 1.5, 3001)
lines = A[:, None] + CHARGES[:, None] * fermi_grid
neutral_excess = lines[1] - np.minimum(lines[0], lines[2])
assert abs(neutral_excess.min() - abs(U) / 2) < 1e-6

# ---------- relaxation energies from classical energy surfaces ----------


def surface(n, x):
    return (level * n + U_el * (n == 2) + np.sqrt(2) * g * n * x
            + 0.5 * omega * x**2)


minima = [minimize_scalar(lambda x, n=n: surface(n, x)) for n in (0, 1, 2)]
x_neutral = minima[1].x
relax_plus = surface(0, x_neutral) - minima[0].fun
relax_minus = surface(2, x_neutral) - minima[2].fun
U_fixed = (surface(0, x_neutral) + surface(2, x_neutral)
           - 2 * surface(1, x_neutral))
assert U_fixed > 0 > U
assert abs(U_fixed - relax_plus - relax_minus - U) < 1e-6

# ---------- thermal neutral fraction from traces over the spectrum ----------


def neutral_fraction(fermi, kT):
    n_el, spin = (0, 1, 2), (1, 2, 1)
    w = [spin[i] * np.exp(-(spectra[i] - n_el[i] * fermi - A[0]) / kT).sum()
         for i in range(3)]
    return w[1] / sum(w)


def peak_formula(kT):
    return 1 / (1 + np.exp(-U / (2 * kT)))


peaks = {}
for T in (300.0, 500.0):
    opt = minimize_scalar(lambda x: -np.log(neutral_fraction(x, KB * T)),
                          bounds=(0.5, 1.0), method="bounded",
                          options={"xatol": 1e-9})
    peaks[T] = np.exp(-opt.fun)
    assert abs(opt.x - eps_pm) < 1e-4
    assert abs(peaks[T] / peak_formula(KB * T) - 1) < 1e-5

# ---------- free hydrogen atom: full CI in a finite basis ----------
atom = gto.M(atom="H 0 0 0", charge=0, spin=1, basis="aug-cc-pvtz", verbose=0)
core = atom.intor("int1e_kin") + atom.intor("int1e_nuc")
E_atom = eigh(core, atom.intor("int1e_ovlp"), eigvals_only=True)[0]
anion = gto.M(atom="H 0 0 0", charge=-1, spin=0, basis="aug-cc-pvtz", verbose=0)
mean_field = scf.RHF(anion).run()
E_anion = float(fci.FCI(mean_field).kernel()[0])
assert abs(E_atom + 0.5) < 1e-3 and E_anion < E_atom
A_free = np.array([0.0, E_atom, E_anion]) * HARTREE
ionization, affinity = A_free[0] - A_free[1], A_free[1] - A_free[2]
U_free = A_free[0] + A_free[2] - 2 * A_free[1]


def lowest_charges(energies, grid):
    E = energies[:, None] + CHARGES[:, None] * grid
    return CHARGES[np.argmin(E, axis=0)]


vacuum_grid = np.linspace(-16, 1, 17001)
window_free = np.sum(lowest_charges(A_free, vacuum_grid) == 0) * (
    vacuum_grid[1] - vacuum_grid[0])
assert abs(window_free - U_free) < 3e-3

# ---------- periodic-cell charge error ----------


def ewald_constant(eta):
    r = np.arange(-6, 7)
    x, y, z = np.meshgrid(r, r, r)
    d2 = (x**2 + y**2 + z**2).ravel().astype(float)
    d2 = d2[d2 > 0]
    return -(np.sum(erfc(eta * np.sqrt(d2)) / np.sqrt(d2))
             + np.sum(np.exp(-np.pi**2 * d2 / eta**2) / (np.pi * d2))
             - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


madelung = ewald_constant(2.0)
assert abs(madelung - ewald_constant(3.0)) < 1e-8
eps_r, cell = 11.7, 10.9
C_cell = madelung * COULOMB / (2 * eps_r * cell)
U_true = 0.20
A_true = np.array([0.0, eps_pm - U_true / 2, 2 * eps_pm])
A_raw = A_true - C_cell * CHARGES**2
U_raw = A_raw[0] + A_raw[2] - 2 * A_raw[1]
fine = np.linspace(0.2, 1.3, 11002)
assert 0 in lowest_charges(A_true, fine)
raw_charge = lowest_charges(A_raw, fine)
assert 0 not in raw_charge
assert abs(fine[np.argmax(raw_charge == -1)] - eps_pm) < 2e-4

# ---------- disorder: fraction of sites that keep a neutral window ----------
sigma = 0.06
sigma_U = np.sqrt(6) * sigma
positive_fraction = norm.sf(-U / sigma_U)
rng = np.random.default_rng(7)
site = A[:, None] + sigma * rng.standard_normal((3, 400000))
has_window = np.zeros(site.shape[1], dtype=bool)
for x in np.arange(0.4, 1.1, 0.002):
    has_window |= (site[1] < site[0] + x) & (site[1] < site[2] - x)
sampled_fraction = has_window.mean()
assert abs(sampled_fraction / positive_fraction - 1) < 0.15  # sampling and grid

# ---------- doped silicon film at the hydrogenation temperature ----------
T_film, gap, mass_c, mass_v = 500.0, 1.07, 1.1, 1.0
kT = KB * T_film


def band_density(mass):
    return 2e-6 * (mass * const.m_e * const.k * T_film
                   / (2 * np.pi * const.hbar**2))**1.5


Nc, Nv = band_density(mass_c), band_density(mass_v)


def fractions(fermi, shift=0.0, weights=(1, 2, 1)):
    E = A - CHARGES * shift + CHARGES * fermi
    w = np.array(weights) * np.exp(-(E - E.min()) / kT)
    return w / w.sum()


def film(ND, NA, NH, shift=0.0, pair_constant=0.0):
    def pairs(fermi):
        if pair_constant == 0 or NH == 0:
            return 0.0
        f_minus = fractions(fermi, shift)[2]
        return brentq(lambda P: P - pair_constant * (ND - P) * (NH - P)
                      * f_minus, 0, min(ND, NH))

    def net(fermi):
        P = pairs(fermi)
        f = fractions(fermi, shift)
        return (Nv * np.exp(-fermi / kT) - Nc * np.exp((fermi - gap) / kT)
                + ND - P - NA + (NH - P) * (f[0] - f[2]))
    fermi = brentq(net, 0.01, gap - 0.01)
    return (fermi, Nc * np.exp((fermi - gap) / kT),
            Nv * np.exp(-fermi / kT), pairs(fermi))


dopant, H_equal, H_excess = 1e18, 1e18, 1e19
n_bare = film(dopant, 0, 0)
n_equal = film(dopant, 0, H_equal)
n_excess = film(dopant, 0, H_excess)
p_bare = film(0, dopant, 0)
p_excess = film(0, dopant, H_excess)
for ND, NA, result in ((dopant, 0, n_excess), (0, dopant, p_excess)):
    imbalance = (ND - NA + result[2] - result[1]) / H_excess
    assert abs(result[0] - eps_pm - kT * np.arctanh(imbalance)) < 2e-4

# ---------- sizes of neglected effects ----------
eta_bare = (n_bare[0] - gap) / kT
fermi_integral = quad(lambda x: np.sqrt(x) / (1 + np.exp(x - eta_bare)),
                      0, 60)[0] * 2 / np.sqrt(np.pi)
degeneracy_error = np.exp(eta_bare) / fermi_integral - 1
site_shift = 0.5 * kT * np.log(2)
equal_point = brentq(lambda x: fractions(x, weights=(2, 2, 1))[0]
                     - fractions(x, weights=(2, 2, 1))[2], 0.5, 1.0)
assert abs(equal_point - eps_pm - site_shift) < 1e-8
level_shift = -0.05
n_shifted = film(dopant, 0, H_excess, shift=level_shift)
pair_distance, site_density, neighbours = 2.5, 5e22, 4
pair_energy = COULOMB / (eps_r * pair_distance)
K_pair = neighbours / site_density * np.exp(pair_energy / kT)
n_equal_pair = film(dopant, 0, H_equal, pair_constant=K_pair)
n_excess_pair = film(dopant, 0, H_excess, pair_constant=K_pair)
molecule_threshold = kT * np.log(site_density / (H_excess / 2))

# ---------- output ----------
print(f"Model: level {level:.2f}, U_el {U_el:.2f}, omega {omega:.2f} eV")
print(f"Model: coupling g {g:.4f} eV, g^2/omega {g*g/omega:.3f} eV")
print(f"A_plus, A_zero, A_minus: {A[0]:.3f}, {A[1]:.3f}, {A[2]:.3f} eV")
print(f"eps(+/0) {eps_p0:.3f} eV, eps(0/-) {eps_0m:.3f} eV")
print(f"eps(+/-) as mean: {eps_pm:.4f} eV = {eps_pm/HARTREE:.5f} hartree")
print(f"eps(+/-) from ground-state charge jump: {jumps_soft[0]:.4f} eV")
print(f"U relaxed: {U:.4f} eV = {U/HARTREE:.5f} hartree")
print(f"Least neutral excess over lowest state: {neutral_excess.min():.4f} eV")
print(f"U at fixed neutral geometry: {U_fixed:.3f} eV")
print(f"Relaxation gain H+, H-: {relax_plus:.3f}, {relax_minus:.3f} eV")
print(f"Rigid lattice jumps: {jumps_rigid[0]:.3f}, {jumps_rigid[1]:.3f} eV")
for T in peaks:
    print(f"Largest neutral fraction at {T:.0f} K: {peaks[T]:.3e}")
print(f"Free atom energy, full CI basis: {E_atom:.5f} hartree")
print(f"Free anion energy, full CI basis: {E_anion:.5f} hartree")
print(f"Free atom ionization energy: {ionization:.3f} eV")
print(f"Free atom electron affinity: {affinity:.3f} eV")
print(f"Free atom U: {U_free:.3f} eV")
print(f"Cubic-cell constant: {madelung:.5f}")
print(f"Cell edge {cell:.1f} angstrom, permittivity {eps_r:.1f}")
print(f"Cell error C {C_cell:.3f} eV, shift of U 2C {2*C_cell:.3f} eV")
print(f"Test case: true U {U_true:.3f} eV, uncorrected U {U_raw:.3f} eV")
print(f"Disorder: sigma_A {sigma:.3f} eV, sigma_U {sigma_U:.3f} eV")
print(f"Sites with U > 0: formula {positive_fraction:.2e}")
print(f"Sites with neutral window: sampled {sampled_fraction:.2e}")
print(f"Film: T {T_film:.0f} K, kT {kT:.5f} eV, gap {gap:.2f} eV")
print(f"Band masses: electron {mass_c:.1f}, hole {mass_v:.1f} m_e")
print(f"Nc {Nc:.3e}, Nv {Nv:.3e} cm^-3")
print(f"Dopant density (donor or acceptor): {dopant:.1e} cm^-3")
for name, r in (("Donor film, no H", n_bare),
                (f"Donor film, H {H_equal:.0e}", n_equal),
                (f"Donor film, H {H_excess:.0e}", n_excess),
                ("Acceptor film, no H", p_bare),
                (f"Acceptor film, H {H_excess:.0e}", p_excess)):
    print(f"{name}: E_F {r[0]:.4f} eV, n {r[1]:.2e}, p {r[2]:.2e} cm^-3")
f_ex = fractions(n_excess[0])
print(f"Donor film, H {H_excess:.0e}: fractions +,0,- "
      f"{f_ex[0]:.3f}, {f_ex[1]:.4f}, {f_ex[2]:.3f}")
print(f"Electron density ratio, no H / excess H: {n_bare[1]/n_excess[1]:.1f}")
print(f"Boltzmann overestimate of n, no H: {100*degeneracy_error:.2f} %")
print(f"Site-number ratio 2 moves equal point by {site_shift:.4f} eV")
print(f"H levels moved {level_shift:.2f} eV, excess H: n {n_shifted[1]:.2e} cm^-3")
print(f"Pair distance {pair_distance:.1f} angstrom, energy {pair_energy:.3f} eV")
print(f"Pair sites: {neighbours} per donor, host {site_density:.0e} cm^-3")
for NH, r in ((H_equal, n_equal_pair), (H_excess, n_excess_pair)):
    print(f"With pairing, H {NH:.0e}: E_F {r[0]:.4f} eV, n {r[1]:.2e} cm^-3")
    print(f"  paired share of donors: {r[3]/dopant:.3f}")
print(f"Molecule binding threshold (vs H+ and H-): {molecule_threshold:.3f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Model: level 1.45, U_el 0.60, omega 0.20 eV
Model: coupling g 0.3162 eV, g^2/omega 0.500 eV
A_plus, A_zero, A_minus: 0.000, 0.950, 1.500 eV
eps(+/0) 0.950 eV, eps(0/-) 0.550 eV
eps(+/-) as mean: 0.7500 eV = 0.02756 hartree
eps(+/-) from ground-state charge jump: 0.7500 eV
U relaxed: -0.4000 eV = -0.01470 hartree
Least neutral excess over lowest state: 0.2000 eV
U at fixed neutral geometry: 0.600 eV
Relaxation gain H+, H-: 0.500, 0.500 eV
Rigid lattice jumps: 1.450, 2.050 eV
Largest neutral fraction at 300 K: 4.365e-04
Largest neutral fraction at 500 K: 9.548e-03
Free atom energy, full CI basis: -0.49982 hartree
Free anion energy, full CI basis: -0.52656 hartree
Free atom ionization energy: 13.601 eV
Free atom electron affinity: 0.728 eV
Free atom U: 12.873 eV
Cubic-cell constant: 2.83730
Cell edge 10.9 angstrom, permittivity 11.7
Cell error C 0.160 eV, shift of U 2C 0.320 eV
Test case: true U 0.200 eV, uncorrected U -0.120 eV
Disorder: sigma_A 0.060 eV, sigma_U 0.147 eV
Sites with U > 0: formula 3.25e-03
Sites with neutral window: sampled 3.25e-03
Film: T 500 K, kT 0.04309 eV, gap 1.07 eV
Band masses: electron 1.1, hole 1.0 m_e
Nc 6.229e+19, Nv 5.399e+19 cm^-3
Dopant density (donor or acceptor): 1.0e+18 cm^-3
Donor film, no H: E_F 0.8920 eV, n 1.00e+18, p 5.52e+10 cm^-3
Donor film, H 1e+18: E_F 0.8067 eV, n 1.38e+17, p 3.99e+11 cm^-3
Donor film, H 1e+19: E_F 0.7542 eV, n 4.08e+16, p 1.35e+12 cm^-3
Acceptor film, no H: E_F 0.1719 eV, n 5.52e+10, p 1.00e+18 cm^-3
Acceptor film, H 1e+19: E_F 0.7455 eV, n 3.34e+16, p 1.65e+12 cm^-3
Donor film, H 1e+19: fractions +,0,- 0.447, 0.0095, 0.543
Electron density ratio, no H / excess H: 24.5
Boltzmann overestimate of n, no H: 0.57 %
Site-number ratio 2 moves equal point by 0.0149 eV
H levels moved -0.05 eV, excess H: n 1.28e+16 cm^-3
Pair distance 2.5 angstrom, energy 0.492 eV
Pair sites: 4 per donor, host 5e+22 cm^-3
With pairing, H 1e+18: E_F 0.7893 eV, n 9.24e+16 cm^-3
  paired share of donors: 0.673
With pairing, H 1e+19: E_F 0.7500 eV, n 3.70e+16 cm^-3
  paired share of donors: 0.970
Molecule binding threshold (vs H+ and H-): 0.397 eV
ALL CHECKS PASSED
```
